# Birth-and-Spread Growth of a Faceted Crystal: A Guided Derivation: a program that tests the result

```python
# Result under test: birth-and-spread growth of a large dislocation-free facet,
#     R = C h (J v^2)^(1/3),
#     (pi/3)^(1/3)/Gamma(4/3) <= C <= (e/3)(2 pi)^(1/3)   for circular islands.
# R: normal velocity, h: layer height, J: island births per area and time,
# v: step speed, C: pure number. Heights H are counted in layers.
# Each birth sits on the highest layer present at its site, then spreads at v.
import numpy as np
import sympy as sp
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.special import gamma, gammaln

rng = np.random.default_rng(20241)


def covering(x, y, t, site_x, site_y, time, period, speed, triangle):
    """Which islands, born at (x, y, t), cover the site at the given time."""
    dx = site_x - x
    dy = site_y - y
    dx -= period * np.rint(dx / period)
    dy -= period * np.rint(dy / period)
    reach = speed * (time - t)
    if triangle:  # equilateral triangle, each edge advancing at the step speed
        return np.maximum(-dy, 0.5 * dy + np.sqrt(0.75) * np.abs(dx)) <= reach
    return dx * dx + dy * dy <= reach * reach


class Facet:
    """Square facet; periodic unless free_edges is set."""

    def __init__(self, birth_rate, speed, side, duration,
                 triangle=False, free_edges=False):
        self.speed, self.side, self.duration = speed, side, duration
        self.triangle = triangle
        self.period = 1e9 * side if free_edges else side
        n = rng.poisson(birth_rate * side**2 * duration)
        self.t = np.sort(rng.uniform(0, duration, n))
        self.x = rng.uniform(0, side, n)
        self.y = rng.uniform(0, side, n)
        self.level = np.zeros(n, dtype=np.int64)
        for i in range(n):
            mask = self.mask(self.x[i], self.y[i], self.t[i], i)
            self.level[i] = 1 + np.max(self.level[:i] * mask, initial=0)

    def mask(self, site_x, site_y, time, n):
        return covering(self.x[:n], self.y[:n], self.t[:n], site_x, site_y,
                        time, self.period, self.speed, self.triangle)

    def heights(self, xs, ys, time):
        n = np.searchsorted(self.t, time)
        return np.array([np.max(self.level[:n] * self.mask(a, b, time, n),
                                initial=0) for a, b in zip(xs, ys)])

    def random_heights(self, time, count=300):
        xs, ys = rng.uniform(0, self.side, (2, count))
        return self.heights(xs, ys, time)

    def layer_rate(self):
        """Layers per time over the last two thirds of the run."""
        start = self.duration / 3
        xs, ys = rng.uniform(0, self.side, (2, 300))
        gain = (self.heights(xs, ys, self.duration)
                - self.heights(xs, ys, start))
        return gain.mean() / (self.duration - start)


# ---- rigorous bounds on C, checked from their definitions -------------------
mean_gap = gamma(4 / 3) * (3 / np.pi)**(1 / 3)
gap_quad = quad(lambda t: np.exp(-np.pi * t**3 / 3), 0, 10)[0]
assert abs(gap_quad / mean_gap - 1) < 1e-8
c_low = 1 / mean_gap
c_high = np.e / 3 * (2 * np.pi)**(1 / 3)
k_big = 10**5  # chain length at which the expected number of chains is one
t_big = np.exp((gammaln(3 * k_big + 1) / k_big - np.log(2 * np.pi)) / 3)
assert abs(k_big / t_big / c_high - 1) < 1e-3

# expected number of k-birth chains below an apex, by direct counting
depth, trials = 2.0, 10000
chain_count = np.zeros(3)
for _ in range(trials):
    m = rng.poisson(np.pi * depth**3 / 3)
    lag = depth * rng.random(m)**(1 / 3)
    radius, angle = lag * np.sqrt(rng.random(m)), 2 * np.pi * rng.random(m)
    px, py = radius * np.cos(angle), radius * np.sin(angle)
    dlag = lag[:, None] - lag[None, :]
    dist2 = (px[:, None] - px)**2 + (py[:, None] - py)**2
    link = ((dlag > 0) & (dist2 <= dlag**2)).astype(float)
    chain_count += [m, link.sum(), (link @ link).sum()]
chain_count /= trials
chain_formula = np.array([(2 * np.pi * depth**3)**k / gamma(3 * k + 1)
                          for k in (1, 2, 3)])
# tolerances are about five standard errors of the sampling
assert np.all(np.abs(chain_count / chain_formula - 1) < [0.02, 0.06, 0.15])

# ---- simulation at unit birth rate and unit step speed ----------------------
# The standard error covers only the scatter among four short runs. Longer runs
# on larger facets give C of about 1.43, so the value found here, and each rate
# computed from it, is about 3% low.
side, duration, bare_time = 20.0, 30.0, 0.9
rates, bare, h_one, h_two, gaps, crossings = [], [], [], [], [], []
for _ in range(4):
    f = Facet(1.0, 1.0, side, duration)
    rates.append(f.layer_rate())
    bare.append(np.mean(f.random_heights(bare_time, 800) == 0))
    h_one.append(f.random_heights(1.0, 800).mean())
    h_two.append(f.random_heights(2.0, 800).mean())
    for a, b in rng.uniform(0, side, (100, 2)):  # no island overhangs
        covered = f.level[f.mask(a, b, duration, len(f.t))]
        assert len(np.unique(covered)) == covered.max()
    for a, b in rng.uniform(0, side, (25, 2)):  # latest birth in each cone
        now, n = duration, len(f.t)
        for _ in range(20):
            n = np.nonzero(f.mask(a, b, now, n))[0][-1]
            gaps.append(now - f.t[n])
            a, b, now = f.x[n], f.y[n], f.t[n]
    line = np.arange(400) * side / 400
    for b in rng.uniform(0, side, 4):  # steps met along straight scan lines
        profile = f.heights(line, np.full(400, b), duration)
        crossings.append(np.abs(np.roll(profile, -1) - profile).sum() / side)
c_sim = np.mean(rates)
c_err = np.std(rates, ddof=1) / np.sqrt(len(rates))
bare_formula = np.exp(-np.pi * bare_time**3 / 3)
assert c_low < c_sim < c_high
assert abs(np.mean(bare) - bare_formula) < 0.05
assert np.mean(h_two) > 2 * np.mean(h_one)
assert abs(np.mean(gaps) / mean_gap - 1) < 0.06
step_density = np.pi / 2 * np.mean(crossings)
assert abs(step_density / c_sim - 1) < 0.20  # about 300 steps are counted

# ---- exponents: J and v changed separately on the same facet ----------------
rate_slow_birth = np.mean([Facet(0.2, 1.0, side, 60.0).layer_rate()
                           for _ in range(3)])
rate_fast_step = np.mean([Facet(1.0, 5.0, side, 12.0).layer_rate()
                          for _ in range(3)])
exponent_j = np.log(c_sim / rate_slow_birth) / np.log(5)
exponent_v = np.log(rate_fast_step / c_sim) / np.log(5)
assert abs(exponent_j - 1 / 3) < 0.03
assert abs(exponent_v - 2 / 3) < 0.03

# ---- small facet: each birth completes one layer ----------------------------
small = Facet(1.0, 1.0, 0.2, 10000.0)
small_ratio = small.random_heights(10000.0, 50).mean() / (0.2**2 * 10000.0)
births_ratio = small.random_heights(10000.0, 50).mean() / len(small.t)
assert births_ratio > 0.97
assert abs(small_ratio - 1) < 0.25  # Poisson scatter of about 400 births

# ---- triangular islands -----------------------------------------------------
c_tri = np.mean([Facet(1.0, 1.0, side, 20.0, triangle=True).layer_rate()
                 for _ in range(2)])
shape_factor = (3 * np.sqrt(3) / np.pi)**(1 / 3)
assert c_low * shape_factor < c_tri < c_high * shape_factor

# ---- worked example: diamond (111), assumed inputs --------------------------
# v and J are chosen to illustrate the scaling, not taken from measurements.
# The resulting rate is far below usual CVD diamond rates and predicts none.
lattice = 0.357          # nm
v = 3.0                  # nm/s
J = 1e-6                 # 1/(nm^2 s)
facet_side = 5000.0      # nm
r_crit = 0.5             # nm
migration = 2.0          # nm
h = lattice / np.sqrt(3)
length = (v / J)**(1 / 3)
tau = (J * v**2)**(-1 / 3)
R = c_sim * h / tau
spacing = v * h / R
R_tenfold = c_sim * h * (10 * J * v**2)**(1 / 3)
crossover_side = np.sqrt(c_sim) * length
assert facet_side > 10 * crossover_side

test_side, test_time = 2000.0, 1500.0
R_direct = h * np.mean([Facet(J, v, test_side, test_time).layer_rate()
                        for _ in range(2)])
assert abs(R_direct / R - 1) < 0.05
R_edges = h * np.mean([Facet(J, v, test_side, test_time,
                             free_edges=True).layer_rate() for _ in range(2)])
assert 0.85 < R_edges / R < 1.05

# finite nucleus: start at twice the critical radius, speed v (1 - r_crit/r)
r = np.linspace(2 * r_crit, 1000.0, 400001)
time_per_r = 1 / (v * (1 - r_crit / r))
age = cumulative_trapezoid(time_per_r, r, initial=0)
exponent = cumulative_trapezoid(J * np.pi * r**2 * time_per_r, r, initial=0)
gap_nucleus = trapezoid(np.exp(-exponent), age)
nucleus_change = mean_gap * tau / gap_nucleus - 1
assert abs(nucleus_change) < 0.05

# nucleation suppressed within one migration length on both sides of a step
denuded = 2 * migration / spacing
denuded_change = (1 - denuded)**(1 / 3) - 1

# Archimedean spiral r = a*theta: curvature at its centre fixes a = 2 r_crit.
# This is a rough estimate: solving the speed law for a rotating spiral puts the
# turns about 19 r_crit apart, which lowers the spiral rate by about a third.
th, a_s = sp.symbols('theta a', positive=True)
sx, sy = a_s * th * sp.cos(th), a_s * th * sp.sin(th)
curvature = ((sx.diff(th) * sy.diff(th, 2) - sy.diff(th) * sx.diff(th, 2))
             / (sx.diff(th)**2 + sy.diff(th)**2)**sp.Rational(3, 2))
assert sp.simplify(curvature.subs(th, 0) - 2 / a_s) == 0
spiral_spacing = 4 * np.pi * r_crit
R_spiral = h * v / spiral_spacing
miscut = np.degrees(np.arctan(R / v))
assert R_spiral > R

# ---- output -----------------------------------------------------------------
print("PURE NUMBERS (unit birth rate and step speed)")
print(f"lower bound on C: {c_low:.4f}")
print(f"upper bound on C: {c_high:.4f}")
print(f"C simulated: {c_sim:.3f}, standard error from scatter only {c_err:.3f}")
print(f"mean gap, formula: {mean_gap:.4f}")
print(f"mean gap, simulated: {np.mean(gaps):.3f}")
print(f"bare fraction at t = {bare_time}, formula: {bare_formula:.3f}")
print(f"bare fraction at t = {bare_time}, simulated: {np.mean(bare):.3f}")
print(f"mean height at t = 1: {np.mean(h_one):.3f} layers")
print(f"mean height at t = 2: {np.mean(h_two):.3f} layers")
for k in range(3):
    print(f"chains of {k + 1} in cone of depth {depth:.0f}: formula "
          f"{chain_formula[k]:.3f}, counted {chain_count[k]:.3f}")
print(f"step density from scan lines: {step_density:.2f}")
print(f"exponent of J, simulated: {exponent_j:.3f}")
print(f"exponent of v, simulated: {exponent_v:.3f}")
print(f"small facet, layers per birth: {births_ratio:.3f}")
print(f"C for triangles, simulated: {c_tri:.3f}")
print(f"triangle bounds: {c_low * shape_factor:.3f} to "
      f"{c_high * shape_factor:.3f}")
print("EXAMPLE: diamond (111), assumed inputs, not a prediction")
print(f"lattice constant: {lattice} nm")
print(f"step speed v: {v} nm/s")
print(f"birth rate J: {J:.0e} per nm^2 per s")
print(f"facet side: {facet_side:.0f} nm")
print(f"critical radius: {r_crit} nm")
print(f"migration length: {migration} nm")
print(f"layer height h: {h:.4f} nm")
print(f"length scale (v/J)^(1/3): {length:.1f} nm")
print(f"time scale (J v^2)^(-1/3): {tau:.2f} s")
print(f"time per layer: {h / R:.1f} s")
print(f"growth rate R: {R:.5f} nm/s")
print(f"growth rate R: {R * 3600:.1f} nm/h")
print(f"R by direct simulation: {R_direct * 3600:.1f} nm/h")
print(f"R for tenfold J: {R_tenfold * 3600:.1f} nm/h")
print(f"terrace area per step length: {spacing:.0f} nm")
print(f"side where small- and large-facet laws cross: {crossover_side:.0f} nm")
print("NEGLECTED EFFECTS")
print(f"triangular islands: {100 * (c_tri / c_sim - 1):+.0f} %")
print(f"finite nucleus and curvature: {100 * nucleus_change:+.1f} %")
print(f"terrace fraction near steps: {100 * denuded:.1f} %")
print(f"rate change from that, cube-root estimate: {100 * denuded_change:+.1f} %")
print(f"free edges, not resolved from scatter, side {test_side:.0f} nm: "
      f"{100 * (R_edges / R_direct - 1):+.1f} %")
print(f"spiral step spacing, Archimedean (too small): {spiral_spacing:.2f} nm")
print(f"rate with one screw dislocation, Archimedean (too high): {R_spiral * 3600:.0f} nm/h")
print(f"ratio of that overestimate to R: {R_spiral / R:.1f}")
print(f"miscut whose steps alone would give the rate R: {miscut:.3f} degrees")
print("checks complete")
```

It prints:

```
PURE NUMBERS (unit birth rate and step speed)
lower bound on C: 1.1372
upper bound on C: 1.6720
C simulated: 1.393, standard error from scatter only 0.007
mean gap, formula: 0.8794
mean gap, simulated: 0.877
bare fraction at t = 0.9, formula: 0.466
bare fraction at t = 0.9, simulated: 0.452
mean height at t = 1: 0.694 layers
mean height at t = 2: 2.027 layers
chains of 1 in cone of depth 2: formula 8.378, counted 8.337
chains of 2 in cone of depth 2: formula 3.509, counted 3.417
chains of 3 in cone of depth 2: formula 0.350, counted 0.312
step density from scan lines: 1.26
exponent of J, simulated: 0.334
exponent of v, simulated: 0.678
small facet, layers per birth: 1.000
C for triangles, simulated: 1.672
triangle bounds: 1.345 to 1.977
EXAMPLE: diamond (111), assumed inputs, not a prediction
lattice constant: 0.357 nm
step speed v: 3.0 nm/s
birth rate J: 1e-06 per nm^2 per s
facet side: 5000 nm
critical radius: 0.5 nm
migration length: 2.0 nm
layer height h: 0.2061 nm
length scale (v/J)^(1/3): 144.2 nm
time scale (J v^2)^(-1/3): 48.07 s
time per layer: 34.5 s
growth rate R: 0.00597 nm/s
growth rate R: 21.5 nm/h
R by direct simulation: 21.4 nm/h
R for tenfold J: 46.3 nm/h
terrace area per step length: 104 nm
side where small- and large-facet laws cross: 170 nm
NEGLECTED EFFECTS
triangular islands: +20 %
finite nucleus and curvature: -1.1 %
terrace fraction near steps: 3.9 %
rate change from that, cube-root estimate: -1.3 %
free edges, not resolved from scatter, side 2000 nm: +1.7 %
spiral step spacing, Archimedean (too small): 6.28 nm
rate with one screw dislocation, Archimedean (too high): 354 nm/h
ratio of that overestimate to R: 16.5
miscut whose steps alone would give the rate R: 0.114 degrees
checks complete
```
